# Why One-Way Recursion for 3j Symbols Loses Its Digits: a numerical check

```python
"""Why a one-directional recursion for 3j symbols loses all its digits.

f(m2) = 3j symbol (j1 j2 j3; m1 m2 m3), m3 = -m1-m2, obeys
    a(m2+1) f(m2+1) + d(m2) f(m2) + a(m2) f(m2-1) = 0.
Result under test: where |d(m)| > a(m)+a(m+1) out to an end of the range,
f decays outward and errors grow; the relative error grows per step by about
exp(kappa(m-1)+kappa(m)), cosh(kappa) = |d(m)|/(2 sqrt(a(m) a(m+1))).
The estimate is poor next to the inner edge of the region, loses accuracy over
the last few sites, and fails at the end site, where kappa is infinite.
Reference values: explicit Racah sum in exact rational arithmetic.
All quantities are dimensionless (angular momenta in units of hbar).
"""
from fractions import Fraction
from math import factorial as fac
import numpy as np
from mpmath import mp

mp.dps = 80


def racah_3j(j1, j2, j3, m1, m2):
    m3 = -m1 - m2
    k_low = max(0, j2 - j3 - m1, j1 - j3 + m2)
    k_high = min(j1 + j2 - j3, j1 - m1, j2 + m2)
    total = Fraction(0)
    for k in range(k_low, k_high + 1):
        den = (fac(k) * fac(j1 + j2 - j3 - k) * fac(j1 - m1 - k)
               * fac(j2 + m2 - k) * fac(j3 - j2 + m1 + k)
               * fac(j3 - j1 - m2 + k))
        total += Fraction((-1) ** (k % 2), den)
    square = Fraction(fac(j1 + j2 - j3) * fac(j1 - j2 + j3)
                      * fac(-j1 + j2 + j3), fac(j1 + j2 + j3 + 1))
    for j, m in ((j1, m1), (j2, m2), (j3, m3)):
        square *= fac(j + m) * fac(j - m)
    root = mp.sqrt(mp.mpf(square.numerator) / mp.mpf(square.denominator))
    value = root * mp.mpf(total.numerator) / mp.mpf(total.denominator)
    return value * (-1) ** ((j1 - j2 - m3) % 2)


def coefficients(j1, j2, j3, m1):
    """Sites m2, squared couplings (one more than sites), diagonal terms."""
    low, high = max(-j2, -m1 - j3), min(j2, j3 - m1)
    sites = list(range(low, high + 1))
    a_squared = [(j2 + m) * (j2 - m + 1) * (j3 - m1 - m + 1) * (j3 + m1 + m)
                 for m in range(low, high + 2)]
    diagonal = [j2 * (j2 + 1) + j3 * (j3 + 1) - 2 * m * (m1 + m)
                - j1 * (j1 + 1) for m in sites]
    return sites, a_squared, diagonal


def sweep_up(a, d, start):
    f = [start, -d[0] * start / a[1]]
    for i in range(1, len(d) - 1):
        f.append(-(d[i] * f[i] + a[i] * f[i - 1]) / a[i + 1])
    return f


def sweep_down(a, d, start):
    return sweep_up(a[::-1], d[::-1], start)[::-1]


j1, j2, j3, m1 = 100, 60, 70, 10
sites, a_squared, d = coefficients(j1, j2, j3, m1)
count = len(sites)
last = count - 1
a = [mp.sqrt(x) for x in a_squared]
a_double = [float(x) for x in a]
d_double = [float(x) for x in d]
f = [racah_3j(j1, j2, j3, m1, m) for m in sites]
f_max = max(abs(x) for x in f)
at = {m: i for i, m in enumerate(sites)}

# The recursion and the normalization hold for the explicit Racah values.
for i in range(count):
    terms = [d[i] * f[i]]
    if i > 0:
        terms.append(a[i] * f[i - 1])
    if i < last:
        terms.append(a[i + 1] * f[i + 1])
    assert abs(sum(terms)) < mp.mpf(10) ** -60 * max(abs(t) for t in terms)
assert abs((2 * j1 + 1) * sum(x * x for x in f) - 1) < mp.mpf(10) ** -60

# Forbidden regions: diagonal dominance against the projected triangle.
dominant = [abs(d[i]) > a[i] + a[i + 1] for i in range(count)]
left_edge = dominant.index(False) - 1
right_edge = last - dominant[::-1].index(False) + 1
closes = []
for m in sites:
    side1 = np.sqrt(j1 * (j1 + 1) - m1 ** 2)
    side2 = np.sqrt(j2 * (j2 + 1) - m ** 2)
    side3 = np.sqrt(j3 * (j3 + 1) - (m1 + m) ** 2)
    closes.append(abs(side2 - side3) <= side1 <= side2 + side3)
triangle_left = closes.index(True) - 1
triangle_right = last - closes[::-1].index(True) + 1
assert abs(triangle_left - left_edge) <= 1
assert abs(triangle_right - right_edge) <= 1
assert not any(dominant[left_edge + 1:right_edge])

# The wanted solution decays outward in both forbidden regions.
assert all(abs(f[i - 1]) > abs(f[i]) for i in range(right_edge, count))
assert all(abs(f[i + 1]) > abs(f[i]) for i in range(left_edge + 1))

# One-directional sweeps in double precision and in 80 digits.
up = sweep_up(a_double, d_double, float(f[0]))
down = sweep_down(a_double, d_double, float(f[-1]))
up_error = [float(abs(up[i] / f[i] - 1)) for i in range(count)]
down_error = [float(abs(down[i] / f[i] - 1)) for i in range(count)]
safe_error = float(max(abs(up[i] - f[i])
                       for i in range(right_edge + 1)) / f_max)
precise_up = sweep_up(a, d, f[0])
precise_error = float(abs(precise_up[-1] / f[-1] - 1))
assert safe_error < 1e-11
assert up_error[-1] > 1
assert down_error[0] > 1e-8
assert precise_error < 1e-30

# One injected relative error: direct propagation against the exact sum law.
k = right_edge
delta = mp.mpf(10) ** -15
disturbed = {k - 1: f[k - 1], k: f[k] * (1 + delta)}
for i in range(k, last):
    disturbed[i + 1] = -(d[i] * disturbed[i] + a[i] * disturbed[i - 1]) / a[i + 1]
error = {i: disturbed[i] - f[i] for i in range(k - 1, count)}
relative = {i: error[i] / f[i] for i in range(k, count)}
partial_sum = mp.mpf(0)
for i in range(k, count):
    partial_sum += 1 / (a[i] * f[i] * f[i - 1])
    law = delta * f[k] * a[k] * f[k - 1] * partial_sum
    assert abs(relative[i] / law - 1) < mp.mpf(10) ** -25
    assert abs(error[i]) > abs(error[i - 1])

# Growth per step against the local characteristic roots.
kappa = {i: float(mp.acosh(abs(d[i]) / (2 * mp.sqrt(a[i] * a[i + 1]))))
         for i in range(right_edge, last)}
first_step, last_step = k + 5, last - 2
true_growth, root_growth = {}, {}
for i in range(first_step, last_step + 1):
    true_growth[i] = float(relative[i] / relative[i - 1])
    root_growth[i] = float(np.exp(kappa[i - 1] + kappa[i]))
    assert abs(root_growth[i] / true_growth[i] - 1) < 0.10
worst_step = max(abs(root_growth[i] / true_growth[i] - 1) for i in true_growth)
log_true = sum(np.log(x) for x in true_growth.values())
log_root = sum(np.log(x) for x in root_growth.values())
assert abs(log_true - log_root) < 0.35

# Rounding errors of the real sweep grow as the single injected error does.
i1, i2 = at[46], at[58]
rounding_growth = up_error[i2] / up_error[i1]
injected_growth = float(relative[i2] / relative[i1])
assert abs(rounding_growth / injected_growth - 1) < 0.01

# Individual roots at one site; first-order variation limits the agreement.
s = at[50]
discriminant = mp.sqrt(d[s] ** 2 - 4 * a[s] * a[s + 1])
small_root = float((-d[s] - discriminant) / (2 * a[s + 1]))
large_root = float((-d[s] + discriminant) / (2 * a[s + 1]))
wanted_ratio = float(f[s + 1] / f[s])
error_ratio = float(error[s + 1] / error[s])
assert abs(small_root / wanted_ratio - 1) < 0.25
assert abs(large_root / error_ratio - 1) < 0.25


def log_growth_deviation(scale):
    """Log of true growth minus root estimate, at m2 = 48*scale."""
    m_list, squares, diag = coefficients(100 * scale, 60 * scale,
                                         70 * scale, 10 * scale)
    c = np.sqrt(np.array(squares, dtype=float))
    b = np.abs(np.array(diag, dtype=float))
    target, begin = m_list.index(48 * scale), m_list.index(40 * scale)
    inward = b[-1] / c[len(b) - 1]
    for i in range(len(b) - 2, target - 1, -1):
        inward = (b[i] - c[i + 1] / inward) / c[i]
    outward = 1.0
    for i in range(begin, target):
        outward = (b[i] - c[i] / outward) / c[i + 1]
    estimate = sum(np.arccosh(b[i] / (2 * np.sqrt(c[i] * c[i + 1])))
                   for i in (target - 1, target))
    return np.log(inward * outward) - estimate


deviation = {scale: log_growth_deviation(scale) for scale in (1, 2, 4, 8)}
scaling_ratio = deviation[4] / deviation[8]
assert 3.5 < scaling_ratio < 4.5

# Two-sided sweep, joined at a large value in the allowed region.
from_left = np.array(sweep_up(a_double, d_double, 1.0))
from_right = np.array(sweep_down(a_double, d_double, 1.0))
middle = (left_edge + right_edge) // 2
join = max(range(middle - 3, middle + 4), key=lambda i: abs(from_left[i]))
joined = from_right.copy()
joined[:join] = from_left[:join] * (from_right[join] / from_left[join])
joined /= np.sqrt((2 * j1 + 1) * np.sum(joined ** 2))
joined *= (-1) ** ((j2 - j3 - m1) % 2) * np.sign(joined[-1])
joined_error = float(max(abs(joined[i] - f[i]) for i in range(count)) / f_max)
tail_error = max(float(abs(joined[i] / f[i] - 1))
                 for i in range(count) if dominant[i])
assert joined_error < 1e-11 and tail_error < 1e-11

# Forbidden region with positive diagonal: the wanted solution alternates.
alt_j1 = 20
alt_sites, alt_squares, alt_d = coefficients(alt_j1, j2, j3, m1)
alt_a = np.sqrt(np.array(alt_squares, dtype=float))
alt_count = 0
while alt_d[alt_count] > alt_a[alt_count] + alt_a[alt_count + 1]:
    alt_count += 1
alt_f = [racah_3j(alt_j1, j2, j3, m1, m) for m in alt_sites[:alt_count + 1]]
assert alt_count > 5
assert all(alt_f[i] * alt_f[i + 1] < 0 and abs(alt_f[i + 1]) > abs(alt_f[i])
           for i in range(alt_count))

print("All quantities are dimensionless")
print(f"j1, j2, j3, m1 = {j1}, {j2}, {j3}, {m1}")
print(f"m2 range: {sites[0]} to {sites[-1]}, {count} sites")
print(f"left forbidden region: m2 = {sites[0]} to {sites[left_edge]}")
print(f"right forbidden region: m2 = {sites[right_edge]} to {sites[-1]}")
print(f"triangle fails to close: m2 <= {sites[triangle_left]}"
      f" and m2 >= {sites[triangle_right]}")
print(f"largest |f| = {float(f_max):.6e}")
print("upward double sweep: m2, exact f, computed f, relative error")
for m in (-60, -50, sites[right_edge], 42, 46, 50, 54, 58, 60):
    i = at[m]
    print(f"{m:4d} {float(f[i]): .6e} {up[i]: .6e} {up_error[i]:.2e}")
print(f"upward sweep, max error/max|f| up to m2={sites[right_edge]}:"
      f" {safe_error:.2e}")
print(f"upward sweep in {mp.dps} digits, relative error at end:"
      f" {precise_error:.2e}")
print(f"downward double sweep, relative error at m2={sites[0]}:"
      f" {down_error[0]:.2e}")
print(f"at m2=50: a(50) = {a_double[s]:.4f}, a(51) = {a_double[s+1]:.4f},"
      f" d(50) = {d[s]}")
print(f"kappa(50) = {kappa[s]:.5f}")
print(f"small root = {small_root:.5f}, f(51)/f(50) = {wanted_ratio:.5f}")
print(f"large root = {large_root:.5f}, e(51)/e(50) = {error_ratio:.5f}")
print(f"root ratio at m2=50 = {large_root / small_root:.4f}")
print(f"injected relative error {float(delta):.1e} at m2={sites[k]}"
      f" becomes {float(relative[last]):.3e} at m2={sites[-1]}")
print("step to m2: kappa, true growth of relative error, root estimate")
for m in (44, 46, 48, 50, 52, 54, 56, 58):
    i = at[m]
    print(f"{m:4d} {kappa[i]:.4f} {true_growth[i]:.4f} {root_growth[i]:.4f}")
print(f"largest deviation per step, m2={sites[first_step]} to"
      f" {sites[last_step]}: {100 * worst_step:.2f} percent")
print(f"log10 of total growth over these steps: true"
      f" {log_true / np.log(10):.3f}, roots {log_root / np.log(10):.3f}")
print(f"growth from m2=46 to 58: rounding {rounding_growth:.4e},"
      f" injected {injected_growth:.4e}")
print("spin scale, log deviation of root estimate at m2=48*scale")
for scale, value in deviation.items():
    print(f"{scale:4d} {value: .4e}")
print(f"deviation ratio, scale 4 to 8: {scaling_ratio:.3f}")
print(f"two-sided sweep joined at m2={sites[join]}:"
      f" max error/max|f| = {joined_error:.2e}")
print(f"two-sided sweep, max relative error in forbidden regions:"
      f" {tail_error:.2e}")
print(f"j1={alt_j1}: alternating forbidden region m2 = {alt_sites[0]}"
      f" to {alt_sites[alt_count - 1]}")
print("verified")
```

Running it gives:

```
All quantities are dimensionless
j1, j2, j3, m1 = 100, 60, 70, 10
m2 range: -60 to 60, 121 sites
left forbidden region: m2 = -60 to -46
right forbidden region: m2 = 38 to 60
triangle fails to close: m2 <= -46 and m2 >= 38
largest |f| = 1.511363e-02
upward double sweep: m2, exact f, computed f, relative error
 -60  6.649455e-11  6.649455e-11 8.54e-17
 -50  6.975705e-04  6.975705e-04 2.65e-16
  38  7.193297e-03  7.193297e-03 2.63e-15
  42  4.200683e-04  4.200683e-04 1.50e-13
  46  4.662926e-06  4.662926e-06 8.53e-10
  50  9.749714e-09  9.748173e-09 1.58e-04
  54  2.770769e-12 -4.633527e-09 1.67e+03
  58  3.915733e-17 -2.890043e-04 7.38e+12
  60  1.376336e-20 -7.777959e-01 5.65e+19
upward sweep, max error/max|f| up to m2=38: 1.39e-15
upward sweep in 80 digits, relative error at end: 1.73e-45
downward double sweep, relative error at m2=-60: 9.52e-01
at m2=50: a(50) = 1315.4087, a(51) = 1205.8607, d(50) = -7470
kappa(50) = 1.75050
small root = 0.18140, f(51)/f(50) = 0.15996
large root = 6.01334, e(51)/e(50) = 5.98824
root ratio at m2=50 = 33.1488
injected relative error 1.0e-15 at m2=38 becomes 1.032e+20 at m2=60
step to m2: kappa, true growth of relative error, root estimate
  44 1.0889 7.8603 7.9444
  46 1.2986 12.0071 12.0853
  48 1.5157 18.4653 18.5653
  50 1.7505 29.2234 29.3909
  52 2.0162 48.7820 49.1394
  54 2.3346 89.1546 90.1509
  56 2.7505 191.5610 195.6322
  58 3.3941 579.2866 614.7301
largest deviation per step, m2=43 to 58: 6.12 percent
log10 of total growth over these steps: true 25.701, roots 25.798
growth from m2=46 to 58: rounding 8.6493e+21, injected 8.6493e+21
spin scale, log deviation of root estimate at m2=48*scale
   1 -5.4003e-03
   2 -1.3335e-03
   4 -3.3398e-04
   8 -8.3715e-05
deviation ratio, scale 4 to 8: 3.990
two-sided sweep joined at m2=-7: max error/max|f| = 3.21e-16
two-sided sweep, max relative error in forbidden regions: 8.78e-16
j1=20: alternating forbidden region m2 = -60 to -39
verified
```
